# Radical decay length in a long Knudsen pore: two derivations

## A walk with equal steps

Imagine a radical that moves along a line of wall sites a distance $a$ apart. At each site it is destroyed with probability $r$. If it survives, it hops one site deeper or one site back with equal chance. Let $J_i$ be the steady rate of arrivals at site $i$. Arrivals come from survivors at the two neighbours, so

$$J_i=\frac{1-r}{2}\,(J_{i-1}+J_{i+1}).$$

Try $J_i=e^{-ia/\lambda}$. Dividing by $J_i$ gives $1=(1-r)\cosh(a/\lambda)$. For small $r$ the left side divided by $1-r$ is about $1+r$, and the hyperbolic cosine is about $1+a^2/2\lambda^2$. Hence

$$\lambda=\frac{a}{\sqrt{2r}} .$$

The square root is that of a random walk: a radical makes about $1/r$ hits before it is lost, and a walk of $1/r$ steps spreads over a distance proportional to $a/\sqrt r$.

In a real pore the steps are unequal. The claim to be derived is that in a cylinder of diameter $d$

$$\boxed{\lambda=\frac{d}{\sqrt{3r}}}\qquad (r\ll1).$$

## What is assumed

The pore is a straight circular cylinder, with depth $x$ measured from its mouth. Radicals collide with the walls and not with each other or the background gas; this is the Knudsen regime. A surviving radical leaves the wall by the cosine law, with no memory of its arrival. The loss probability $r$ is the same at every hit and does not depend on radical density. The state is steady and the temperature uniform.

The mean speed is $v$, the number density is $n(x)$, and $J(x)$ is the number of radicals striking unit wall area per unit time. In a nearly isotropic gas $J=nv/4$.

## First derivation: balance in the gas

**The diffusivity.** A wall that emits by the cosine law sends out the same intensity in every direction. Where the density is $n$, that intensity is $vn/4\pi$ per unit solid angle and unit area normal to the ray. The small difference between emitted and incident flux, a fraction $r$, is dropped here.

Consider a point in the cross-section at depth $x$, and a ray through it at angle $\alpha$ to the pore axis. Traced back to the wall, the ray covers a distance $s$ in the projection onto the cross-section, and therefore an axial distance $s\cot\alpha$. It carries the intensity of the wall at $x-s\cot\alpha$. If $n$ varies slowly,

$$n(x-s\cot\alpha)\approx n(x)-s\cot\alpha\,n'(x).$$

The net axial flux $\Phi$ is the intensity times $\cos\alpha$, integrated over $d\Omega=\sin\alpha\,d\alpha\,d\varphi$ and averaged over the cross-section. The term in $n(x)$ cancels between forward and backward rays. The other gives

$$\Phi=-\frac{v n'}{4\pi}\,\bar s\int_0^{2\pi}\!d\varphi\int_0^\pi\!\cos^2\!\alpha\,d\alpha
=-\frac{v n'}{4\pi}\,\bar s\,(2\pi)\frac{\pi}{2}=-\frac{\pi v\bar s}{4}\,n'.$$

Here $\bar s$ is the average of $s$ over the disc of radius $R=d/2$. For one ray direction, cut the disc into parallel chords. The chord at offset $y$ has length $c=2\sqrt{R^2-y^2}$, and along it $\int_0^c s\,ds=c^2/2=2(R^2-y^2)$. Therefore

$$\bar s=\frac{1}{\pi R^2}\int_{-R}^{R}2(R^2-y^2)\,dy=\frac{8R}{3\pi}=\frac{4d}{3\pi}.$$

Substitution gives $\Phi=-Dn'$ with the Knudsen diffusivity

$$D=\frac{vd}{3}.$$

**The balance.** In a slice of thickness $dx$, the excess of inflow over outflow equals the loss on the wall:

$$-\Phi'\,\frac{\pi d^2}{4}\,dx=r\,\frac{nv}{4}\,\pi d\,dx .$$

Dividing by $\pi d^2dx/4$ and inserting $\Phi=-Dn'$,

$$\frac{vd}{3}\,n''=\frac{rv}{d}\,n\quad\Longrightarrow\quad n''=\frac{3r}{d^2}\,n .$$

The solutions are $e^{\pm x/\lambda}$ with $\lambda=d/\sqrt{3r}$. A deep pore fed from its mouth keeps the decaying one. The speed has cancelled: faster radicals diffuse faster, but they also hit the wall more often.

## Second derivation: counting flights on the wall

**One flight.** A radical leaves a wall point at angle $\alpha$ to the axis. Let $\psi$ be the angle, in the cross-section, between its path and the inward normal. The direction cosine along the normal is $\sin\alpha\cos\psi$, so the cosine law assigns the probability

$$\frac{\sin\alpha\cos\psi}{\pi}\,d\Omega=\frac{1}{\pi}\sin^2\!\alpha\,\cos\psi\,d\alpha\,d\psi,\qquad 0<\alpha<\pi,\quad |\psi|<\frac{\pi}{2}.$$

Its integral is $(1/\pi)(\pi/2)(2)=1$, as it must be. The projected path is a chord of length $d\cos\psi$, so the axial displacement is $u=d\cos\psi\cot\alpha$. Its mean vanishes by symmetry, and its mean square is

$$\langle u^2\rangle=\frac{d^2}{\pi}\int_0^\pi\!\cos^2\!\alpha\,d\alpha\int_{-\pi/2}^{\pi/2}\!\cos^3\!\psi\,d\psi
=\frac{d^2}{\pi}\cdot\frac{\pi}{2}\cdot\frac43=\frac{2d^2}{3}.$$

**The balance.** Let $K(u)\,du$ be the probability that a flight advances by $u$ to $u+du$. Each wall ring re-emits the fraction $1-r$ of what it receives, so far from the ends

$$J(x)=(1-r)\int K(x-x')\,J(x')\,dx'.$$

If $J$ changes little over a typical flight, expand it about $x$ to second order. The linear term averages to zero, and

$$J=(1-r)\left(J+\frac{\langle u^2\rangle}{2}J''\right)\quad\Longrightarrow\quad rJ=(1-r)\frac{d^2}{3}J'' .$$

Thus $\lambda^2=(1-r)d^2/3r$, which becomes $d^2/3r$ for small $r$. The factor $1-r$ is not a useful refinement, because the expansion has already dropped larger terms, as shown below.

The walk with equal steps now fits exactly into place: setting $a^2=2d^2/3$ in $\lambda=a/\sqrt{2r}$ gives $d/\sqrt{3r}$.

## What each derivation assumes

Both need cosine re-emission, constant $r$, no gas collisions and a flux that varies slowly over one diameter. They differ in what else they use.

The gas balance needs a local density and a mean speed, with $J=nv/4$. In return it gives $D$, and so the time scale. The wall count contains neither speed nor density. Its steady result therefore holds for any distribution of speeds, provided that $r$ and the emission law do not depend on speed. The two meet through the hit rate per radical,

$$\frac{(v/4)(\pi d)}{\pi d^2/4}=\frac vd,\qquad D=\frac12\,\frac vd\,\langle u^2\rangle=\frac{vd}{3}.$$

The wall count also starts from an integral equation that holds before the slow-variation step, so it can show what that step discards.

Cosine emission can be relaxed. Suppose a fraction $s_0$ of bounces is specular. In a cylinder a specular bounce preserves both the axial direction cosine and the angle to the normal, so the next flight repeats the same $u$. A run of $N$ equal flights has probability $(1-s_0)s_0^{N-1}$, for which $\langle N\rangle=1/(1-s_0)$ and $\langle N^2\rangle=(1+s_0)/(1-s_0)^2$. The mean-square displacement per flight, and with it $D$, is multiplied by

$$\frac{\langle N^2\rangle}{\langle N\rangle}=\frac{1+s_0}{1-s_0},$$

when loss within a run is negligible. The decay length grows by the square root of this factor.

Constant $r$ matters more. If radicals recombine in pairs on the wall so that $r=\beta J$, the balance becomes $J''=(3\beta/d^2)J^2$. A decaying solution is $J=2d^2/[\beta(x+x_0)^2]$, with $x_0$ set by the flux at the mouth: both sides then equal $12d^2/[\beta(x+x_0)^4]$. Within this local balance the decay is a power law, with no decay length. Far down the pore the balance fails: radicals flying straight from the mouth arrive at a rate that falls as $x^{-3}$, as shown in the next section, and setting that rate equal to the loss $\beta J^2$ gives the slower decay $J\propto x^{-3/2}$.

## Where the exponential ends

Long flights are rare but not exponentially rare. To advance by more than $u\gg d$, a radical must leave within $\alpha<d\cos\psi/u$ of the axis. There $\sin^2\alpha\approx\alpha^2$, so the probability is

$$\frac1\pi\int_{-\pi/2}^{\pi/2}\!\cos\psi\,\frac{d^3\cos^3\psi}{3u^3}\,d\psi=\frac{d^3}{3\pi u^3}\cdot\frac{3\pi}{8}=\frac{d^3}{8u^3}.$$

At $u=30d$ this is $4.63\times10^{-6}$; integration over all angles gives $4.62\times10^{-6}$. Differentiating, $K(u)\approx3d^3/8u^4$.

Two things follow. First, an exponential cannot solve the integral equation in a doubly endless pore, because its growth toward the source overwhelms $u^{-4}$ and the integral diverges. Second, flights longer than $\lambda$, for which the expansion fails, supply $2\int_\lambda^\infty u^2K\,du=3d^3/4\lambda$ of the mean square $2d^2/3$. That is a fraction of order $d/\lambda=\sqrt{3r}$. This tells how the corrections should scale with $r$, not their exact size; the departures in the table below are smaller than $\sqrt{3r}$ itself.

The integral equation was solved numerically for a pore $12\lambda$ long, fed at the mouth and open to vacuum at the far end. The decay length was read between $\lambda$ and $3\lambda$.

| $r$ | $d/\sqrt{3r}$ | numerical $\lambda$ | largest departure, $0.5\lambda$ to $4\lambda$ |
|---|---|---|---|
| $10^{-2}$ | $5.77d$ | $5.80d$ | 3.1 % |
| $10^{-3}$ | $18.26d$ | $18.30d$ | 1.3 % |
| $10^{-4}$ | $57.7d$ | $57.8d$ | 0.7 % |

The departure is relative to an exponential matched at $0.5\lambda$. It shrinks with $r$, as it should. Every row carries a grid error: cells of width $h=0.1d$ blur the start and end of each flight and add $h^2/6$ to $\langle u^2\rangle$, which lengthens $\lambda$ by about 0.12 %. Without it the lengths are $5.79d$, $18.27d$ and $57.75d$, and the departures are 3.1 %, 1.1 % and 0.4 %, or about $0.2\sqrt{3r}$.

Much deeper, radicals that flew straight from the mouth take over. Let $J_0$ be the isotropic flux entering the mouth. Seen from a wall point at depth $x\gg d$, the mouth has area $\pi d^2/4$ and intensity $J_0/\pi$. Its points lie on average $d/2$ from the tangent plane of the wall, so the mean cosine of incidence is $d/2x$. The direct flux is

$$S=\frac{J_0}{\pi}\,\frac{\pi d^2}{4}\,\frac{1}{x^2}\,\frac{d}{2x}=\frac{J_0d^3}{8x^3}.$$

Each arrival leads to about $1/r$ hits nearby, so $J\approx S/r$. Re-emission from the wall near the mouth, where $J\approx J_0e^{-x'/\lambda}$, adds

$$\int_0^\infty J_0e^{-x'/\lambda}\frac{3d^3}{8(x-x')^4}\,dx'\approx S\left(\frac{3\lambda}{x}+\frac{12\lambda^2}{x^2}\right),$$

where $(x-x')^{-4}\approx x^{-4}(1+4x'/x)$ was used for the small $x'$ that matter. Local diffusion adds $\lambda^2(S/r)''=12(\lambda^2/x^2)\,S/r$. Together,

$$J\approx\frac{J_0d^3}{8rx^3}\left(1+\frac{3\lambda}{x}+\frac{24\lambda^2}{x^2}\right).$$

For $r=0.01$ the bracket is 1.21 at $20\lambda$ and 1.13 at $30\lambda$. The numerical solution gives 1.21 and 1.12. Two kinds of term have been left out: higher powers of $\lambda/x$, starting with $120\lambda^3/x^3$, which raise the bracket to about 1.23 at $20\lambda$, and corrections of relative order $d/\lambda$ to the added terms, which lower it. At $r=0.01$ they nearly cancel, so the close match at $20\lambda$ is partly fortuitous.

## A hole with a floor

At the mouth, the inward flux exceeds the mean of the two one-way fluxes by half the net flux. Take that mean to be $J=nv/4$. The net flux is $-Dn'=-(vd/3)(4/v)J'=-(4d/3)J'$, hence

$$J_0=J(0)-\frac{2d}{3}J'(0).$$

This is a diffusion-level estimate. In the integral equation the length that plays the part of $2d/3$ is larger and grows slowly as $r$ falls, to about $1.2d$ at $r=10^{-3}$, so the formula below runs a few percent high. At a floor of depth $L$, the net flux equals the loss $rJ$, so $\lambda|J'|/J=3r\lambda/4d$, which is small. Setting $J'(L)=0$ selects $J=A\cosh[(L-x)/\lambda]$, and the mouth condition fixes $A$:

$$\frac{J(x)}{J_0}=\frac{\cosh[(L-x)/\lambda]}{\cosh(L/\lambda)+\dfrac{2d}{3\lambda}\sinh(L/\lambda)} .$$

For $L\gg\lambda$, while the diffusion description still holds, the floor receives $2e^{-L/\lambda}/(1+2d/3\lambda)$. The factor 2 arises because the floor returns radicals that an endless pore would carry away. For $L\ll\lambda$ the leading recombination deficit from the hyperbolic cosine is $L^2/2\lambda^2=3rL^2/2d^2$. In a hole with $L\gg d$, a nearly uniform flux thus requires $r(L/d)^2\ll2/3$: doubling the aspect ratio demands a fourfold smaller $r$. In shorter holes the mouth term, about $2rL/d$, and the loss on the floor also count.

## Example: nitrogen atoms in AlN deposition

Take a hole with $d=100$ nm and $L=3000$ nm, exposed to nitrogen atoms at 573 K and 0.1 Torr during plasma-assisted deposition of AlN, with $r=0.001$. Then

$$\lambda=\frac{100\ \text{nm}}{\sqrt{0.003}}=1826\ \text{nm}=1.826\ \mu\text{m},\qquad \frac L\lambda=1.643,\qquad\frac d\lambda=0.0548 .$$

With $\cosh1.643=2.682$ and $\sinh1.643=2.489$, the floor flux is

$$\frac{J(L)}{J_0}=\frac{1}{2.682+0.0365\times2.489}=0.361 .$$

The integral equation, with the floor loss included and the floor flux taken as uniform, gives 0.348. Three-dimensional ray tracing of 150,000 entering radicals gives $0.344\pm0.006$ (one standard error), in agreement with it. The diffusion formula is therefore about 4 % high relative to the integral equation. Neglect of floor loss accounts for about 1.3 of these 4 percentage points: the slope $3r\lambda/4d=0.0137$ would enlarge the denominator by nearly that fraction. Deeper than $2d$, the formula stays within about 4 % of the integral equation everywhere in this hole.

The floor thus needs 2.9 times the exposure of a surface receiving $J_0$, if the dose required per area is the same and $r$ keeps its value throughout. On a surface that takes up radicals until it saturates, the floor flux is lower while the wall fills, so 2.9 is a lower bound. The algebraic tail is irrelevant at this depth: in an endless pore with the same $d$ and $r$, the flux reaches twice the exponential at about $10\lambda$, or 19 μm.

These are round values chosen for illustration. No property of AlN enters the numbers; $r$ is a chosen parameter, not a measurement on a particular film. The Knudsen assumption is safe here. The gas mean free path, for a rough collision diameter of 0.37 nm, is about 980 μm, or $10^4d$. Gas-phase recombination, estimated with a rough three-body coefficient of $10^{-32}$ cm⁶/s and 1 % radicals, is some $3\times10^{-11}$ of the wall loss rate. With $D=0.31$ cm²/s, the filling time $L^2/D$ is 0.29 μs, so the gas in the hole adjusts almost at once to the state of the wall. The wall itself changes far more slowly. With 1 % radicals, $J_0=nv/4\approx4\times10^{17}$ cm⁻² s⁻¹. The wall has $4L/d=120$ times the area of the mouth, so at roughly $10^{15}$ sites per cm² it needs at least 0.3 s to fill, even if every entering radical is taken up. The steady profile applies only once the wall is saturated.

The surface assumptions are weaker. A growing surface that is not yet saturated also consumes radicals; an extra uptake probability of 0.01 shortens $\lambda$ to 550 nm. A 10 nm film on the wall narrows the hole and reduces $\lambda$ to about 1460 nm. A specular fraction of 0.1 lengthens it to about 2020 nm. Each change is made alone. The largest uncertainty may be $r$ itself: with the geometry fixed, $r=3\times10^{-4}$ leaves 68 % of $J_0$ at the floor, and $r=3\times10^{-3}$ leaves about 10.5 %. A prediction for a real hole is therefore no better than the value of $r$ for its actual surface. The remaining digits are in the numerical output below.

## Computed results

```
mean square axial flight: 0.666667 d^2
one-way flights longer than 30 d: 4.624e-06 of all flights
r=1e-02: d/sqrt(3r) = 5.774 d, from integral equation (1 to 3 lam) 5.799 d
   largest departure from exponential, 0.5 to 4 lam: 3.07 %
r=1e-03: d/sqrt(3r) = 18.257 d, from integral equation (1 to 3 lam) 18.297 d
   largest departure from exponential, 0.5 to 4 lam: 1.25 %
r=1e-04: d/sqrt(3r) = 57.735 d, from integral equation (1 to 3 lam) 57.823 d
   largest departure from exponential, 0.5 to 4 lam: 0.68 %
tail r=0.01, x=20 lam: J/J0 = 9.796e-06, over d^3/(8 r x^3) = 1.207
   first-order factor 1+3 lam/x = 1.150
tail r=0.01, x=30 lam: J/J0 = 2.683e-06, over d^3/(8 r x^3) = 1.115
   first-order factor 1+3 lam/x = 1.100
example: d = 100 nm, L = 3000 nm, r = 0.001, T = 573 K, p = 0.1 Torr
decay length: 1826 nm = 1.826 um; L/lam = 1.643; d/lam = 0.0548
mean speed 931 m/s, D = 0.310 cm2/s, wall loss rate 9.307e+06 1/s
J/J0 at 500 nm: integral equation 0.7408, diffusion 0.7549
J/J0 at 1500 nm: integral equation 0.4737, diffusion 0.4893
J/J0 at 2500 nm: integral equation 0.3600, diffusion 0.3742
floor J/J0: integral equation 0.3480, diffusion 0.3606, without mouth term 0.3728
largest diffusion error deeper than 2 d: 3.96 %
exposure multiplier at floor, 1/(J/J0): 2.87
floor J/J0 by ray tracing: 0.3438 +- 0.0064
endless pore, r=0.001: flux is twice the exponential at 10.26 lam = 18.7 um
gas mean free path (rough diameter 0.37 nm): 976 um = 9.8e+03 d
gas recombination (rough k=1e-32 cm6/s, 1% radicals): 2.8e-04 1/s, over wall rate 3.1e-11
filling time L^2/D: 0.290 us
after 10 nm film on the wall: lam = 1461 nm
unsaturated surface, extra uptake 0.01: lam = 550 nm
specular fraction 0.1: D x 1.222, lam = 2018 nm
if r = 3e-04: lam = 3333 nm, floor J/J0 = 0.6761
if r = 3e-03: lam = 1054 nm, floor J/J0 = 0.1051
floor loss, slope at floor times lam / J: 0.0137
```
